# Pseudospin Hamiltonian of a non-Kramers doublet

## Setting, conventions, result

System: a dopant ion with an even number of electrons in a semiconductor crystal. Two of its states, $|a\rangle$ and $|b\rangle$, are normalised, orthogonal and time conjugate, $|b\rangle=\Theta|a\rangle$, with $\Theta$ the antiunitary time-reversal operator. They are degenerate at zero field and zero strain, and a gap separates them from all other states.

Conventions:

- Pseudospin $s=1/2$: $s_z|a\rangle=\tfrac12|a\rangle$, $s_z|b\rangle=-\tfrac12|b\rangle$, $s_x+is_y=|a\rangle\langle b|$.
- Spin operators are dimensionless. The Zeeman term of a spin is $+g\mu_B\mathbf B\cdot\mathbf S$ with $g>0$.
- Constant energy shifts of the doublet are dropped from $H$.

**Result.** To first order in $\mathbf B$,

$$H=g_\parallel\mu_B B_z s_z+\Delta_x s_x+\Delta_y s_y,\qquad g_\perp=0,$$

$$\delta=\sqrt{(g_\parallel\mu_B B_z)^2+\Delta_x^2+\Delta_y^2}.$$

The terms $\Delta_x,\Delta_y$ are electric: they come from time-even operators such as strain.

**Worked case.** Spin $S=2$, doublet $m=\pm2$, axial energy $D\neq0$, strain energies $E_1,E_2$:

$$H_{\rm ion}=D(S_z^2-2)+V+g\mu_B\mathbf B\cdot\mathbf S,$$

$$V=E_1(S_x^2-S_y^2)+E_2(S_xS_y+S_yS_x).$$

With $|\varepsilon|^2=E_1^2+E_2^2$, and to lowest order in $|\varepsilon|/|D|$,

$$g_\parallel=4g,\qquad \delta(B=0)=\frac{3|\varepsilon|^2}{|D|}.$$

For $E_2=0$, $E_1=E$ the gap is $3E^2/|D|$.

## Route 1: time reversal and perturbation theory

**Step 1: the square of time reversal.** For $N$ electrons $\Theta^2=(-1)^N$. Here $N$ is even, so $\Theta^2=1$ and $\Theta|b\rangle=|a\rangle$. The two states are exchanged without a sign.

**Step 2: sort the operators.** Let $O$ be Hermitian with $\Theta O\Theta^{-1}=\tau O$, where $\tau=+1$ (time even) or $\tau=-1$ (time odd). Antiunitarity gives

$$\langle\Theta\phi|O|\Theta\psi\rangle=\tau\,\langle\phi|O|\psi\rangle^*.$$

Take $\phi=\psi=a$:

$$\langle b|O|b\rangle=\tau\langle a|O|a\rangle.$$

Take $\phi=a$, $\psi=b$:

$$\langle b|O|a\rangle=\tau\langle a|O|b\rangle^*=\tau\langle b|O|a\rangle.$$

Hence:

- $\tau=-1$: the off-diagonal element vanishes and the diagonal elements are opposite. The projected operator is a multiple of $s_z$.
- $\tau=+1$: the diagonal elements are equal and the off-diagonal element is free. The projected operator is a shift plus $s_x$ and $s_y$.

**Step 3: the field.** Each component of $\mathbf L+g\mathbf S$ is time odd, so each projects onto $s_z$:

$$H_Z=\mu_B(\mathbf G\cdot\mathbf B)\,s_z,\qquad \mathbf G=2\langle a|\mathbf L+g\mathbf S|a\rangle.$$

There is one vector $\mathbf G$ and one magnetic axis. If $\mathbf G\neq0$, choose $z$ along it. Then $g_\parallel=|\mathbf G|$, and a field perpendicular to $z$ has no linear term: $g_\perp=0$.

**Step 4: the strain.** Strain is time even. So is every effective operator built from strain and the zero-field Hamiltonian alone. By Step 2 it gives $\Delta_xs_x+\Delta_ys_y$ and a shift.

**Step 5: the splitting.** $H$ has the form $\mathbf h\cdot\mathbf s$ with $\mathbf h=(\Delta_x,\Delta_y,g_\parallel\mu_BB_z)$. Its eigenvalues are $\pm|\mathbf h|/2$, so $\delta=|\mathbf h|$.

**Step 6: parameters for $S=2$.** Set $|a\rangle=|2\rangle$, $|b\rangle=|-2\rangle$. In the worked case the moment is carried by the spin, so $\mathbf L$ drops out of $\mathbf G$. Since $\langle2|\mathbf S|2\rangle=(0,0,2)$, $\mathbf G=(0,0,4g)$ and $g_\parallel=4g$.

For the strain define $\varepsilon=E_1-iE_2$. Then

$$V=\tfrac12\left(\varepsilon S_+^2+\varepsilon^*S_-^2\right).$$

$V$ changes $m$ by $\pm2$, so it has no matrix element between $|2\rangle$ and $|-2\rangle$. The path through $|0\rangle$ uses

$$\langle2|V|0\rangle=\langle0|V|-2\rangle=\sqrt6\,\varepsilon.$$

The unperturbed energies are $2D$ for $m=\pm2$ and $-2D$ for $m=0$. Second-order degenerate perturbation theory gives

$$\langle2|H_{\rm eff}|-2\rangle=\frac{(\sqrt6\,\varepsilon)^2}{2D-(-2D)}=\frac{3\varepsilon^2}{2D}.$$

In the pseudospin form this element is $\tfrac12(\Delta_x-i\Delta_y)$. Therefore

$$\Delta_x=\frac{3(E_1^2-E_2^2)}{D},\qquad \Delta_y=\frac{6E_1E_2}{D},\qquad \sqrt{\Delta_x^2+\Delta_y^2}=\frac{3|\varepsilon|^2}{|D|}.$$

Both diagonal elements shift by $3|\varepsilon|^2/(2D)$, which is common and drops out.

**Contrast: $S=1$, $m=\pm1$.** The same $V$ now connects the two states directly, $\langle1|V|-1\rangle=\varepsilon$. The gap is $2|\varepsilon|$, of first order in the quadrupolar strain.

## Route 2: tensor rank and elimination of amplitudes

**Step 1: amplitudes.** Let the ion have one multiplet of integer angular momentum $J$. Write $|a\rangle=\sum_m c_m|m\rangle$ and define the partner by its amplitudes,

$$|b\rangle=\sum_m(-1)^{J-m}c_{-m}^*|m\rangle,\qquad \langle b|a\rangle=0.$$

**Step 2: off-diagonal elements.** For a tensor operator of rank $k$ the Wigner–Eckart theorem reads

$$\langle m'|T^k_q|m\rangle=(-1)^{J-m'}\begin{pmatrix}J&k&J\\-m'&q&m\end{pmatrix}t_k,$$

with $t_k$ the reduced element. Insert the amplitudes. The two sign factors cancel, and with $n=-m'$

$$\langle b|T^k_q|a\rangle=t_k\sum_{n,m}c_nc_m\begin{pmatrix}J&k&J\\n&q&m\end{pmatrix}.$$

Exchange of the outer columns multiplies the symbol by $(-1)^{2J+k}=(-1)^k$. The product $c_nc_m$ is symmetric. So the sum vanishes for odd $k$.

**Step 3: diagonal elements.** The same substitution gives

$$\langle b|T^k_q|b\rangle=t_k\sum_{n,p}c_nc_p^*(-1)^{J-p}\begin{pmatrix}J&k&J\\n&q&-p\end{pmatrix}=(-1)^k\langle a|T^k_q|a\rangle.$$

The last step is again the exchange of the outer columns.

**Step 4: form of $H$.** Odd rank gives $s_z$. Even rank gives a shift, $s_x$ and $s_y$. The Zeeman operator has rank 1, so all three field components multiply $s_z$; the coefficient vector fixes $z$, and $g_\perp=0$. The strain terms have even rank and give $\Delta_x,\Delta_y$.

**Step 5: which rank acts for $m=\pm2$.** An element between $|-2\rangle$ and $|2\rangle$ needs $q=\pm4$, hence $k\ge4$. For $J=2$ the triangle rule gives $k\le4$. So the transverse pseudospin is of rank 4:

$$|2\rangle\langle-2|=\frac{S_+^4}{4!}.$$

Rank-2 strain reaches it through its square.

**Step 6: eliminate $m=0$.** Put the field along $z$, $\beta=g\mu_BB_z$, and measure energy from the unperturbed doublet, $x=\lambda-2D$. $V$ changes $m$ by two, so $m=2,0,-2$ form a closed set:

$$(x-2\beta)c_2=\sqrt6\,\varepsilon c_0,\qquad (x+2\beta)c_{-2}=\sqrt6\,\varepsilon^*c_0,$$

$$(x+4D)c_0=\sqrt6\,(\varepsilon^*c_2+\varepsilon c_{-2}).$$

Solve the last equation for $c_0$ and insert it:

$$x\begin{pmatrix}c_2\\c_{-2}\end{pmatrix}=\left[\begin{pmatrix}2\beta&0\\0&-2\beta\end{pmatrix}+\frac{6}{4D+x}\begin{pmatrix}|\varepsilon|^2&\varepsilon^2\\\varepsilon^{*2}&|\varepsilon|^2\end{pmatrix}\right]\begin{pmatrix}c_2\\c_{-2}\end{pmatrix}.$$

For $|\beta|,|\varepsilon|\ll|D|$ the two doublet roots have $|x|\ll4|D|$. Replace $4D+x$ by $4D$. The bracket becomes

$$\frac{3|\varepsilon|^2}{2D}+4g\mu_BB_zs_z+\Delta_xs_x+\Delta_ys_y,\qquad \Delta_x-i\Delta_y=\frac{3\varepsilon^2}{D}.$$

This is the stated Hamiltonian with $g_\parallel=4g$. The difference of its two eigenvalues is the stated $\delta$.

**Step 7: zero-field gap without expansion.** The determinant condition of Step 6 is

$$(x+4D)(x^2-4\beta^2)=12|\varepsilon|^2x.$$

At $\beta=0$ one root is $x=0$. The others obey $x(x+4D)=12|\varepsilon|^2$. The root that vanishes with the strain gives

$$\delta_0=2\sqrt{D^2+3|\varepsilon|^2}-2|D|=\frac{6|\varepsilon|^2}{\sqrt{D^2+3|\varepsilon|^2}+|D|}.$$

For $|\varepsilon|\ll|D|$ this tends to $3|\varepsilon|^2/|D|$. The denominator exceeds $2|D|$ at finite strain, so the leading formula lies above $\delta_0$.

## What each route assumes

| | Route 1 | Route 2 |
|---|---|---|
| Origin of the form of $H$ | $\Theta^2=1$ and the time parity of each operator | integer $J$ and the tensor rank of each operator |
| States | any isolated time-conjugate pair; $J$ need not be sharp | a pair inside one $J$ multiplet |
| Electric terms | any time-even operator | even-rank tensors in the multiplet |
| Field | first order | first order for the form of $H$; any $B_z$ in the cubic equation |
| Strain for $S=2$ | second order, $\lvert\varepsilon\rvert\ll\lvert D\rvert$ | any size in $\delta_0$; $\lvert\varepsilon\rvert\ll\lvert D\rvert$ in the pseudospin form |

Both routes take the strain of the worked case to consist of the $E_1$ and $E_2$ terms.

## Random strain

**Direction.** Write $E_1=|\varepsilon|\cos2\varphi$, $E_2=|\varepsilon|\sin2\varphi$. Then $\Delta_x-i\Delta_y=3|\varepsilon|^2e^{-4i\varphi}/D$. Turning the strain by $\varphi$ about $z$ turns the transverse pseudofield by $4\varphi$.

**Distribution.** Let $E_1,E_2$ be independent Gaussian variables of zero mean and standard deviation $w\ll|D|$. The radius $r=|\varepsilon|$ has density $(r/w^2)e^{-r^2/2w^2}$. With the leading gap $\Delta=3r^2/|D|$,

$$P(\Delta)=\frac{1}{\bar\Delta}e^{-\Delta/\bar\Delta},\qquad \bar\Delta=\frac{6w^2}{|D|}.$$

The density is largest at zero gap. For the $S=1$ doublet the gap is $2r$, and its density vanishes at zero gap.

**Moment.** The lower level has energy $-\delta/2$. Its moment along $z$ is

$$M_z=\frac{g_\parallel\mu_B}{2}\,\frac{g_\parallel\mu_BB_z}{\delta}.$$

At $B_z=0$ and finite $\Delta$ the moment is zero.

**Numbers for a model ion.** Assumed parameters: $D$ = −2.5 meV, $E_1$ = 0.2 meV, $E_2$ = 0.15 meV, $g$ = 2. With $D<0$ the doublet $m=\pm2$ lies lowest. The field is 0.1 T.

| Quantity | Value (meV) |
|---|---|
| $\Delta_x$ | −0.0210 |
| $\Delta_y$ | −0.0720 |
| $3\lvert\varepsilon\rvert^2/\lvert D\rvert$ | 0.0750 |
| $\delta_0$ from the closed formula | 0.0744 |
| $g_\parallel\mu_BB$ | 0.0463 |
| $\delta$, pseudospin formula, field along $z$ | 0.0881 |
| $\delta$, all five levels, field along $z$ | 0.0876 |
| $\delta$, all five levels, field along $x$ | 0.0744 |

In the pseudospin formula the field along $z$ gives the lower level a fraction 0.525 of the full moment $g_\parallel\mu_B/2$.

For an ensemble with an assumed strain width $w$ = 0.2 meV the mean gap is $\bar\Delta$ = 0.0960 meV. The fraction of ions whose strain gap is below the Zeeman energy $g_\parallel\mu_BB$ is

$$1-e^{-g_\parallel\mu_BB/\bar\Delta},$$

which equals 0.383.